# Two-photon tensor ranks and the equal-frequency J=0 to J=1 rule: verification in Python

```python
"""
Result under test: the electric-dipole two-photon operator splits into ranks
K = 0, 1, 2; its rank 1 part is proportional to w1 - w2, so that J=0 -> J=1
is forbidden for two photons of equal frequency, whatever their polarizations.

Symbols (atomic units): w1, w2 photon energies; e1, e2 polarization vectors;
D dipole operator; G(w) = 1/(H - E_i - w); M = two-photon amplitude,
  M = <f| e1.D G(w2) e2.D + e2.D G(w1) e1.D |i>.
Model atom: two electrons in orbitals s, s', p (45 determinants),
H = orbital energies + zeta l.s (in p) - X S^2.
Initial state s^2 1S0, final state s s' 3S1.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from sympy.physics.wigner import clebsch_gordan

# ---------- model parameters ----------
EPS_S, EPS_S2, EPS_P = 0.0, 0.15, 0.11
ZETA, X_SPIN = 0.004, 0.01
R_SP, R_S2P = 2.0, 3.0

# ---------- one-electron matrices: orbitals (s, s', px, py, pz) x spin ----------
levi = np.zeros((3, 3, 3))
for a, b, c in itertools.permutations(range(3)):
    levi[a, b, c] = np.linalg.det(np.eye(3)[[a, b, c]])
spin = [0.5 * np.array(m, dtype=complex) for m in
        ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
orb_l, orb_d = [], []
for a in range(3):
    l_mat = np.zeros((5, 5), dtype=complex)
    l_mat[2:, 2:] = -1j * levi[a]
    orb_l.append(l_mat)
    d_mat = np.zeros((5, 5), dtype=complex)
    d_mat[0, 2 + a] = d_mat[2 + a, 0] = R_SP
    d_mat[1, 2 + a] = d_mat[2 + a, 1] = R_S2P
    orb_d.append(d_mat)

# ---------- antisymmetric two-electron space ----------
pairs = list(itertools.combinations(range(10), 2))
iso = np.zeros((100, len(pairs)))
for col, (p, q) in enumerate(pairs):
    iso[10 * p + q, col] = 1 / np.sqrt(2)
    iso[10 * q + p, col] = -1 / np.sqrt(2)


def two_electron(one):
    full = np.kron(one, np.eye(10)) + np.kron(np.eye(10), one)
    return iso.T @ full @ iso


def determinant(p, q):
    vec = np.zeros(len(pairs), dtype=complex)
    vec[pairs.index((p, q))] = 1
    return vec


D = [two_electron(np.kron(m, np.eye(2))) for m in orb_d]
L = [two_electron(np.kron(m, np.eye(2))) for m in orb_l]
S = [two_electron(np.kron(np.eye(5), m)) for m in spin]
J = [L[a] + S[a] for a in range(3)]
S_squared = sum(m @ m for m in S)
J_squared = sum(m @ m for m in J)


def hamiltonian(zeta):
    one = np.kron(np.diag([EPS_S, EPS_S2, EPS_P, EPS_P, EPS_P]), np.eye(2))
    one = one + zeta * sum(np.kron(orb_l[a], spin[a]) for a in range(3))
    return two_electron(one) - X_SPIN * S_squared


H = hamiltonian(ZETA)
J_minus, J_plus = J[0] - 1j * J[1], J[0] + 1j * J[1]
initial = determinant(0, 1)
f_up = determinant(0, 2)
f_zero = J_minus @ f_up / np.sqrt(2)
f_down = J_minus @ f_zero / np.sqrt(2)
finals = [f_up, f_zero, f_down]
singlet = (determinant(0, 3) - determinant(1, 2)) / np.sqrt(2)
E_i = np.vdot(initial, H @ initial).real
E_f = np.vdot(f_zero, H @ f_zero).real
E_0 = np.vdot(singlet, H @ singlet).real
for state, energy, j_value in [(initial, E_i, 0), (singlet, E_0, 0)] + [
        (f, E_f, 1) for f in finals]:
    assert np.allclose(H @ state, energy * state, atol=1e-12)
    assert np.allclose(J_squared @ state, j_value * (j_value + 1) * state)
    assert abs(np.linalg.norm(state) - 1) < 1e-12
assert all(np.allclose(H @ m, m @ H, atol=1e-12) for m in J)
w_fi = E_f - E_i


def along(e):
    return sum(e[a] * D[a] for a in range(3))


def orderings(ham, e1, e2, w1, w2, final):
    """Explicit sums over eigenstates: (photon 2 first, photon 1 first)."""
    levels, vecs = np.linalg.eigh(ham)
    d1, d2 = along(e1), along(e2)
    bra, ket = final.conj(), initial
    first2 = np.sum((bra @ d1 @ vecs) * (vecs.conj().T @ d2 @ ket)
                    / (levels - E_i - w2))
    first1 = np.sum((bra @ d2 @ vecs) * (vecs.conj().T @ d1 @ ket)
                    / (levels - E_i - w1))
    return first2, first1


def amplitude(*args):
    return sum(orderings(*args))


# ---------- tensor decomposition, tested as full operators ----------
def spherical(v):
    return {1: -(v[0] + 1j * v[1]) / np.sqrt(2), 0: v[2],
            -1: (v[0] - 1j * v[1]) / np.sqrt(2)}


CG = {(K, q1, q2): float(clebsch_gordan(1, 1, K, q1, q2, q1 + q2))
      for K in range(3) for q1 in (-1, 0, 1) for q2 in (-1, 0, 1)
      if abs(q1 + q2) <= K}


def couple(K, Q, product):
    return sum(c * product(q1, q2) for (k, q1, q2), c in CG.items()
               if k == K and q1 + q2 == Q)


def resolvent(w):
    return np.linalg.inv(H - (E_i + w) * np.eye(len(pairs)))


rng = np.random.default_rng(5)
pol1, pol2 = [v / np.linalg.norm(v) for v in
              rng.normal(size=(2, 3)) + 1j * rng.normal(size=(2, 3))]
Dq, p1q, p2q = spherical(D), spherical(pol1), spherical(pol2)
delta_test = 0.02
w1, w2 = (w_fi + delta_test) / 2, (w_fi - delta_test) / 2
G1, G2 = resolvent(w1), resolvent(w2)
T = {(K, Q): couple(K, Q, lambda a, b: Dq[a] @ G2 @ Dq[b] + Dq[b] @ G1 @ Dq[a])
     for K in range(3) for Q in range(-K, K + 1)}


def close(x, y, rel=1e-9):
    return np.linalg.norm(x - y) <= rel * max(np.linalg.norm(x),
                                              np.linalg.norm(y), 1.0)


direct = along(pol1) @ G2 @ along(pol2) + along(pol2) @ G1 @ along(pol1)
rebuilt = sum((-1) ** (K + Q) * couple(K, Q, lambda a, b: p1q[a] * p2q[b])
              * T[K, -Q] for K, Q in T)
assert close(direct, rebuilt)
cross_q = spherical(np.cross(pol1, pol2))
for Q in (-1, 0, 1):
    coupled = couple(1, Q, lambda a, b: p1q[a] * p2q[b])
    assert abs(coupled - 1j / np.sqrt(2) * cross_q[Q]) < 1e-12
for (K, Q), op in T.items():
    assert close(J[2] @ op - op @ J[2], Q * op)
    for ladder, step in ((J_plus, 1), (J_minus, -1)):
        factor = np.sqrt(K * (K + 1) - Q * (Q + step))
        target = factor * T[K, Q + step] if abs(Q + step) <= K else 0 * op
        assert close(ladder @ op - op @ ladder, target)
    s_at_2 = couple(K, Q, lambda a, b: Dq[a] @ G2 @ Dq[b])
    s_at_1 = couple(K, Q, lambda a, b: Dq[a] @ G1 @ Dq[b])
    assert close(op, s_at_2 + (-1) ** K * s_at_1)
    if K == 1:
        product_form = couple(K, Q, lambda a, b: Dq[a] @ G2 @ G1 @ Dq[b])
        assert close(op, (w2 - w1) * product_form)

rank_strength = [np.sqrt(sum(abs(np.vdot(f, T[K, Q] @ initial)) ** 2
                             for Q in range(-K, K + 1) for f in finals))
                 for K in range(3)]
assert rank_strength[0] < 1e-9 and rank_strength[2] < 1e-9
assert rank_strength[1] > 1

# ---------- closed form for the model atom ----------
E_S = EPS_P - EPS_S
E_T = E_S - 2 * X_SPIN - ZETA / 2


def secular(w):
    return (E_S - w) * (E_T - w) - ZETA ** 2 / 2


def closed_form(w1, w2):
    return abs(R_SP * R_S2P * ZETA / np.sqrt(2) * (w1 - w2)
               * (E_S + E_T - w1 - w2) / (secular(w1) * secular(w2)))


levels, vecs = np.linalg.eigh(H)
reached = levels[abs(vecs.conj().T @ D[2] @ initial) > 1e-6] - E_i
E_low, E_high = reached.min(), reached.max()
assert np.all(np.minimum(abs(reached - E_low), abs(reached - E_high)) < 1e-10)
assert abs(secular(E_low)) < 1e-12 and abs(secular(E_high)) < 1e-12

ex, ey, ez = np.eye(3)
half = w_fi / 2
order2, order1 = orderings(H, ex, ey, half, half, f_zero)
assert abs(order2) > 1 and abs(order2 + order1) < 1e-9
assert abs(order2.real) < 1e-9
equal_random = max(abs(amplitude(H, pol1, pol2, half, half, f)) for f in finals)
assert equal_random < 1e-9

table = []
for delta in (0.0, 0.001, 0.005, 0.01, 0.02):
    wa, wb = half + delta / 2, half - delta / 2
    numeric = abs(amplitude(H, ex, ey, wa, wb, f_zero))
    assert abs(numeric - closed_form(wa, wb)) < 1e-8 * max(1, numeric)
    table.append((delta, wa, wb, numeric, closed_form(wa, wb)))
summed = sum(abs(amplitude(H, pol1, pol2, w1, w2, f)) ** 2 for f in finals)
cross_squared = np.linalg.norm(np.cross(pol1, pol2)) ** 2
assert np.isclose(summed, closed_form(w1, w2) ** 2 * cross_squared, rtol=1e-8)
same_pol = max(abs(amplitude(H, pol1, pol1, w1, w2, f)) for f in finals)
assert same_pol < 1e-9
slope = R_SP * R_S2P * ZETA / np.sqrt(2) * (E_S + E_T - w_fi) / secular(half) ** 2
small = 1e-5
slope_numeric = abs(amplitude(H, ex, ey, half + small / 2,
                              half - small / 2, f_zero)) / small
assert np.isclose(slope, slope_numeric, rtol=1e-5)
no_spin_orbit = abs(amplitude(hamiltonian(0.0), ex, ey, w1, w2, f_zero))
assert no_spin_orbit < 1e-9

# ---------- Raman, J=0 -> J=0, and magnetic field ----------
w_in = 0.16
w_out = w_in - w_fi
raman = abs(amplitude(H, ex, ey, w_in, -w_out, f_zero))
assert np.isclose(raman, closed_form(w_in, -w_out), rtol=1e-8) and raman > 0.1
w_allowed = (E_0 - E_i) / 2
allowed = abs(amplitude(H, ez, ez, w_allowed, w_allowed, singlet))
crossed = abs(amplitude(H, ex, ey, w_allowed, w_allowed, singlet))
assert allowed > 1 and crossed < 1e-9

zeeman = L[2] + 2 * S[2]
b_field = 1e-5
field_amps = []
for b in (0.0, b_field, 2 * b_field):
    H_b = H + b * zeeman
    assert np.allclose(H_b @ f_zero, E_f * f_zero, atol=1e-12)
    assert np.allclose(H_b @ initial, E_i * initial, atol=1e-12)
    xy = amplitude(H_b, ex, ey, half, half, f_zero)
    yx = amplitude(H_b, ey, ex, half, half, f_zero)
    assert abs(xy - yx) < 1e-9
    field_amps.append(abs(amplitude(H_b, ez, ez, half, half, f_zero)))
assert field_amps[0] < 1e-9 and field_amps[1] > 1e-5
assert np.isclose(field_amps[2] / field_amps[1], 2, rtol=1e-3)
tesla = (b_field * physical_constants["Hartree energy"][0]
         / physical_constants["Bohr magneton"][0])

# ---------- independent road: time-dependent Schroedinger equation ----------
FIELD, DURATION, STEP, PHASE = 1e-4, 8000.0, 0.5, 0.7


def pulse_transfer(w1, w2):
    """|c_f| after two pulses, x- and y-polarized, envelope sin^2(pi t/T)."""
    def rate(t, psi):
        env = FIELD * np.sin(np.pi * t / DURATION) ** 2
        return -1j * (H @ psi - env * np.cos(w1 * t) * (D[0] @ psi)
                      - env * np.cos(w2 * t + PHASE) * (D[1] @ psi))
    psi = initial.copy()
    for n in range(int(round(DURATION / STEP))):
        t = n * STEP
        k1 = rate(t, psi)
        k2 = rate(t + STEP / 2, psi + STEP / 2 * k1)
        k3 = rate(t + STEP / 2, psi + STEP / 2 * k2)
        k4 = rate(t + STEP, psi + STEP * k3)
        psi = psi + STEP / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return abs(np.vdot(f_zero, psi))


transfer_unequal = pulse_transfer(w1, w2)
transfer_equal = pulse_transfer(half, half)
predicted = FIELD ** 2 / 4 * closed_form(w1, w2) * 3 * DURATION / 8
# 2 percent covers the finite pulse length and the light shifts
assert abs(transfer_unequal / predicted - 1) < 0.02
assert transfer_equal < 1e-3 * transfer_unequal

# ---------- output ----------
hartree_ev = physical_constants["Hartree energy in eV"][0]
AMP = "e^2 a0^2/Eh"
print(f"orbital energies s, s', p: {EPS_S}, {EPS_S2}, {EPS_P} Eh")
print(f"zeta = {ZETA} Eh, X = {X_SPIN} Eh")
print(f"dipole <s|x|px> = {R_SP}, <s'|x|px> = {R_S2P} e a0")
print(f"number of determinants: {len(pairs)}")
print(f"E_f - E_i = {w_fi:.4f} Eh = {w_fi * hartree_ev:.3f} eV")
print(f"half of it = {half:.4f} Eh")
print(f"E_S = {E_S:.4f} Eh, E_T = {E_T:.4f} Eh")
print(f"sp J=1 levels above s^2: {E_low:.6f}, {E_high:.6f} Eh")
print(f"strengths of ranks 0,1,2 at w1-w2 = {delta_test} Eh ({AMP}):")
print("  " + ", ".join(f"{s:.4f}" for s in rank_strength))
print(f"equal frequencies, e1=x, e2=y, M_J=0 ({AMP}):")
print(f"  photon 2 first: {order2.imag:+.5f} i")
print(f"  photon 1 first: {order1.imag:+.5f} i")
print(f"  |sum| = {abs(order1 + order2):.1e}")
print(f"largest |M|, general polarizations: {equal_random:.1e} {AMP}")
print(f"w1-w2, w1, w2 (Eh); |M| from sum, from formula ({AMP}):")
for delta, wa, wb, numeric, formula in table:
    print(f"  {delta:.3f} {wa:.4f} {wb:.4f}  {numeric:.5f} {formula:.5f}")
print(f"limit of |M|/|w1-w2|: {slope:.2f} e^2 a0^2/Eh^2")
print(f"same, from sum at w1-w2 = {small} Eh: {slope_numeric:.2f}")
print(f"equal polarizations, w1-w2 = {delta_test} Eh: {same_pol:.1e} {AMP}")
print(f"no spin-orbit, w1-w2 = {delta_test} Eh: {no_spin_orbit:.1e} {AMP}")
print(f"Raman: in {w_in:.3f} Eh, out {w_out:.3f} Eh, |M| = {raman:.4f} {AMP}")
print(f"J=0->0, w1=w2={w_allowed:.4f} Eh, e1=e2=z: {allowed:.3f} {AMP}")
print(f"J=0->0, same frequencies, e1=x, e2=y: {crossed:.1e} {AMP}")
print(f"Zeeman energy mu_B B = {b_field:.0e} Eh, B = {tesla:.2f} T")
print(f"|M| at w1=w2, e1=e2=z, M_J=0, for B = 0, B, 2B ({AMP}):")
print("  " + ", ".join(f"{v:.6f}" for v in field_amps))
print(f"pulses: F = {FIELD} Eh/(e a0), T = {DURATION:.0f} hbar/Eh")
print(f"relative phase of the pulses: {PHASE} rad")
print(f"|c_f|, w1-w2 = {delta_test} Eh, integrated: {transfer_unequal:.4e}")
print(f"|c_f|, w1-w2 = {delta_test} Eh, predicted:  {predicted:.4e}")
print(f"|c_f|, w1 = w2, integrated: {transfer_equal:.1e}")
print("all tests passed")
```

Output:

```
orbital energies s, s', p: 0.0, 0.15, 0.11 Eh
zeta = 0.004 Eh, X = 0.01 Eh
dipole <s|x|px> = 2.0, <s'|x|px> = 3.0 e a0
number of determinants: 45
E_f - E_i = 0.1300 Eh = 3.537 eV
half of it = 0.0650 Eh
E_S = 0.1100 Eh, E_T = 0.0880 Eh
sp J=1 levels above s^2: 0.087642, 0.110358 Eh
strengths of ranks 0,1,2 at w1-w2 = 0.02 Eh (e^2 a0^2/Eh):
  0.0000, 69.9915, 0.0000
equal frequencies, e1=x, e2=y, M_J=0 (e^2 a0^2/Eh):
  photon 2 first: -16.52440 i
  photon 1 first: +16.52440 i
  |sum| = 5.5e-14
largest |M|, general polarizations: 1.8e-13 e^2 a0^2/Eh
w1-w2, w1, w2 (Eh); |M| from sum, from formula (e^2 a0^2/Eh):
  0.000 0.0650 0.0650  0.00000 0.00000
  0.001 0.0655 0.0645  1.09479 1.09479
  0.005 0.0675 0.0625  5.55498 5.55498
  0.010 0.0700 0.0600  11.64356 11.64356
  0.020 0.0750 0.0550  28.57390 28.57390
limit of |M|/|w1-w2|: 1094.12 e^2 a0^2/Eh^2
same, from sum at w1-w2 = 1e-05 Eh: 1094.12
equal polarizations, w1-w2 = 0.02 Eh: 3.5e-13 e^2 a0^2/Eh
no spin-orbit, w1-w2 = 0.02 Eh: 0.0e+00 e^2 a0^2/Eh
Raman: in 0.160 Eh, out 0.030 Eh, |M| = 3.6968 e^2 a0^2/Eh
J=0->0, w1=w2=0.0750 Eh, e1=e2=z: 493.551 e^2 a0^2/Eh
J=0->0, same frequencies, e1=x, e2=y: 3.0e-14 e^2 a0^2/Eh
Zeeman energy mu_B B = 1e-05 Eh, B = 4.70 T
|M| at w1=w2, e1=e2=z, M_J=0, for B = 0, B, 2B (e^2 a0^2/Eh):
  0.000000, 0.002331, 0.004663
pulses: F = 0.0001 Eh/(e a0), T = 8000 hbar/Eh
relative phase of the pulses: 0.7 rad
|c_f|, w1-w2 = 0.02 Eh, integrated: 2.1478e-04
|c_f|, w1-w2 = 0.02 Eh, predicted:  2.1430e-04
|c_f|, w1 = w2, integrated: 6.0e-09
all tests passed
```
